# Solution key: Fermi level and heavy-hole mass from the intrinsic density at gap closure

## Problem

An undoped, uncompensated layer of $\mathrm{Hg}_{1-x}\mathrm{Cd}_x\mathrm{Te}$ with $x$ = 0.165 is held at gap closure. A companion alloy layer has an open gap $E_1$ and band-edge electron mass $m_1$. The readings below were made up for this exercise and rounded as data are. Their errors are independent standard uncertainties.

| Reading | Value | Uncertainty |
|---|---|---|
| Temperature $T$ (K) | 20 | 0.1 |
| Residual gap $\delta$ of the first layer (meV) | 0 | 0.2 |
| Intrinsic density $n$ of the first layer (cm⁻³) | 1.95 × 10¹⁴ | 4 × 10¹² |
| Companion gap $E_1$ (meV) | 60 | 1 |
| Companion mass $m_1/m_0$ | 0.0049 | 0.0001 |

Here $m_0$ is the free-electron mass. Infer the Kane matrix element $P$, the reduced Fermi level $\eta$ and the heavy-hole mass $m_h$, with the errors of $P$ and $m_h$.

**Model.** Energies are measured from the heavy-hole edge, and $\eta=E_F/kT$. The electron and light-hole branches obey

$$E(E-E_g)=\tfrac23P^2k^2 .$$

The split-off band, remote bands and free-electron term are left out. Heavy holes are parabolic and isotropic. Each band has two spin states, and both layers share $P$ and $m_h$. The Fermi integrals are

$$F_j(\eta)=\frac{1}{\Gamma(j+1)}\int_0^\infty\frac{x^j\,dx}{1+e^{x-\eta}},\qquad F_j'=F_{j-1}\quad(j>0).$$

The derivative rule also holds for $j=1/2$, with $F_{-1/2}$ defined by the same integral.

## Solution

**1. Matrix element.** Expanding the conduction branch at small $k$ gives $E\approx E_1+2P^2k^2/(3E_1)$. Comparison with $\hbar^2k^2/2m_1$ yields

$$m_1=\frac{3\hbar^2E_1}{4P^2},\qquad P=\hbar\sqrt{\frac{3E_1}{4m_1}} .$$

Hence $P$ = 0.837 eV nm.

**2. Fermi level.** At closure $E=\hbar vk$ with $\hbar v=\sqrt{2/3}\,P$. Integrating $k^2/\pi^2$ times the occupation over $k$ gives

$$n=A\,F_2(\eta),\qquad A=\frac{2}{\pi^2}\left(\frac{kT}{\hbar v}\right)^3 .$$

With $A$ = 3.26 × 10¹² cm⁻³, the data require $F_2(\eta)$ = 59.9. Since $F_2$ increases with $\eta$, there is one root, $\eta$ = 6.65, so $E_F$ = 11.5 meV.

**3. Heavy-hole mass.** The light-hole density $A F_2(-\eta)$ is a fraction 2.2 × 10⁻⁵ of $n$ and is dropped. Neutrality then reads

$$n=N_vF_{1/2}(-\eta),\qquad N_v=2\left(\frac{m_hkT}{2\pi\hbar^2}\right)^{3/2}.$$

This gives $N_v$ = 1.50 × 10¹⁷ cm⁻³ and $m_h/m_0$ = 0.495.

**4. Error propagation.** For a small residual gap of either sign, the conduction branch is

$$E=\frac{\delta}{2}+\sqrt{\frac{\delta^2}{4}+(\hbar vk)^2} .$$

To first order in $\delta$ this shifts the cone by $\delta/2$, so $n=AF_2(\eta-\delta/2kT)$. Define

$$s=\frac{F_1(\eta)}{F_2(\eta)},\qquad r=\frac{F_{-1/2}(-\eta)}{F_{1/2}(-\eta)} .$$

Differentiating the two density equations at $\delta=0$ gives

$$s\left(d\eta-\frac{d\delta}{2kT}\right)=d\ln n+3\,d\ln P-3\,d\ln T,$$

$$\tfrac32\left(d\ln m_h+d\ln T\right)=d\ln n+r\,d\eta .$$

Step 1 supplies $d\ln P=\tfrac12(d\ln E_1-d\ln m_1)$. Eliminating $d\eta$ and $d\ln P$,

$$d\ln m_h=\tfrac23\left(1+\tfrac rs\right)d\ln n+\tfrac rs\left(d\ln E_1-d\ln m_1\right)-\left(1+\tfrac{2r}{s}\right)d\ln T+\frac{r\,d\delta}{3kT}.$$

Here $s$ = 0.396, $r$ = 1.00 and $r/s$ = 2.52.

| Source | Coefficient of relative error | Error in $m_h$ (%) |
|---|---|---|
| $n$ | 2.35 | 4.8 |
| $E_1$ | 2.52 | 4.2 |
| $m_1$ | −2.52 | 5.1 |
| $T$ | −6.04 | 3.0 |
| $\delta$ | (absolute error, $r/3kT$) | 3.9 |

Independent errors add in quadrature, giving 9.6 % for $m_h$ and 1.3 % for $P$. The companion mass is the largest source for $m_h$.

**Answer:** $P$ = 0.837 ± 0.011 eV nm; $\eta$ = 6.65; $m_h/m_0$ = 0.49 ± 0.05.

**5. Consequences.** With $P$ and $m_h$ fixed and the gap kept at zero, equating the two densities and differentiating gives

$$\frac{d\eta}{d\ln T}=-\frac{3}{2(r+s)} .$$

On cooling, $\eta$ rises. For large $\eta$, $s\to3/\eta\to0$ and $r\to1$, so the slope tends to $-3/2$: the rise is logarithmic.

For $E_1\gg kT$ and Boltzmann statistics in both bands, the leading-order intrinsic density of the companion is

$$n_1=2\left(\frac{kT}{2\pi\hbar^2}\right)^{3/2}(m_1m_h)^{3/4}e^{-E_1/2kT}\propto E_1^{3/4}m_h^{3/4}T^{3/2}e^{-E_1/2kT},$$

where the proportionality uses $m_1\propto E_1$ at fixed $P$. At the same $T$, the central values give $n_1$ = 1.3 × 10⁸ cm⁻³, far below the density at closure.